# When weak phonon absorption dominates leakage in a two-dimensional tunnel transistor: a program that tests the result

```python
"""Phonon-assisted against elastic leakage in a two-dimensional tunnel transistor.

Result under test: if the source band edge filters out hot carriers, a weak
phonon absorption can beat elastic tunnelling, because the elastic current
falls as exp(-2 kappa L) while the phonon-assisted current hardly depends on L
once the channel is long.
Without that filter the phonon path does not win.

Energies are in eV and lengths in nm. Zero energy: source valence-band edge.
HALF: half gap; V: hbar times Dirac velocity; W: phonon energy; L: channel
length; DELTA: channel conduction edge; K: local phonon coupling (eV^2 nm^2).
The lattice has two orbitals per cell of length CELL. Spectral densities are
those of scattering states connected to the source or to the drain.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import expit, gamma

GAP, MASS, W, DEFORMATION = 1.1, 0.5, 0.030, 20.0
HALF = GAP / 2
DELTA, LENGTH, JUNCTION, BIAS, TEMP = 0.015, 15.0, 3.0, 0.4, 300.0
CELL, SOURCE_PAD, DRAIN_PAD, DRAIN_RAMP = 0.1, 8.0, 2.0, 3.0
CELL_MASS, CELL_AREA = 351.0, 0.107
KB = sc.k / sc.e
HBAR2_M = sc.hbar**2 / sc.m_e / sc.e * 1e18
V = np.sqrt(HBAR2_M * HALF / MASS)
DENSITY = CELL_MASS * sc.atomic_mass / sc.m_e / CELL_AREA
K = HBAR2_M * DEFORMATION**2 / (2 * DENSITY * W)
# two spin-valley species; converts eV/nm to pA/um
TO_PA_UM = 2 * sc.e**2 / sc.h * 1e3 * 1e12


def bose(temp):
    return 1 / np.expm1(W / (KB * temp))


def lead_self_energy(E, near, far, t1, t2):
    """Retarded self-energy of a half-infinite two-orbital chain."""
    b, c = E - near, E - far
    q = b * c + t2**2 - t1**2
    disc = q**2 - 4 * b * c * t2**2
    root = np.sqrt(disc + 0j)
    g1 = (q + root) / (2 * b * t2**2)
    g2 = (q - root) / (2 * b * t2**2)
    decays = np.abs(t1 * t2 * g1 / (c - t2**2 * g1)) < 1
    take_first = np.where(disc < 0, g1.imag < 0, decays)
    return t2**2 * np.where(take_first, g1, g2)


def hoppings(ky):
    return V * (1 / CELL + ky / 2), V * (1 / CELL - ky / 2)


def both_leads(E, ky, U):
    t1, t2 = hoppings(ky)
    left = lead_self_energy(E, U[0] - HALF, U[0] + HALF, t1, t2)
    right = lead_self_energy(E, U[-1] + HALF, U[-1] - HALF, t1, t2)
    return left, right


def injected(E, ky, U, side):
    """Site-resolved spectral density from one contact, and transmission."""
    n = len(U)
    t1, t2 = hoppings(ky)
    onsite = [U[i] + (HALF if i % 2 == 0 else -HALF) for i in range(n)]
    hops = [t1 if i % 2 == 0 else t2 for i in range(n - 1)]
    near, far = both_leads(E, ky, U)
    if side == "drain":
        onsite, hops = onsite[::-1], hops[::-1]
        near, far = far, near
    g = np.empty((n,) + np.broadcast(E, ky).shape, complex)
    g[-1] = 1 / (E - onsite[-1] - far)
    for i in range(n - 2, -1, -1):
        denominator = E - onsite[i] - hops[i]**2 * g[i + 1]
        if i == 0:
            denominator = denominator - near
        g[i] = 1 / denominator
    for i in range(1, n):
        g[i] *= hops[i - 1] * g[i - 1]
    density = -2 * near.imag * np.abs(g)**2
    transmission = density[-1] * (-2 * far.imag)
    if side == "drain":
        density = density[::-1]
    return density, transmission


def sample(points, values, start, stop):
    n = 2 * int(round((stop - start) / CELL))
    x = start + (np.arange(n) + 0.5) * CELL / 2
    return x, np.interp(x, points, values)


def device(length, delta=DELTA, source_U=HALF):
    a, b = JUNCTION, JUNCTION + length
    c = b + DRAIN_RAMP
    channel_U, drain_U = delta - HALF, -BIAS - HALF
    return sample([0, a, b, c], [source_U, channel_U, channel_U, drain_U],
                  -SOURCE_PAD, c + DRAIN_PAD)


def panels(breaks, count):
    s, w = np.polynomial.legendre.leggauss(count)
    E = [(p + q) / 2 + (q - p) / 2 * s for p, q in zip(breaks, breaks[1:])]
    wE = [(q - p) / 2 * w for p, q in zip(breaks, breaks[1:])]
    return np.concatenate(E), np.concatenate(wE)


def spectra(U, breaks=(-0.1, -0.015, 0.0), shift=W, nE=20, nk=80):
    """Elastic transmission per width, and phonon events per site."""
    E, wE = panels(breaks, nE)
    s, ws = np.polynomial.legendre.leggauss(nk)
    Ec = E[:, None]
    k_source = np.sqrt((Ec - U[0])**2 - HALF**2) / V
    ky = k_source * np.sin(np.pi * s / 2)
    wk = k_source * np.pi / 2 * np.cos(np.pi * s / 2) * ws / (2 * np.pi)
    dens, trans = injected(Ec, ky, U, "source")
    from_source = np.einsum("ijk,jk->ij", dens, wk)
    elastic = (trans * wk).sum(axis=1)
    k_drain = np.sqrt((Ec + shift - U[-1])**2 - HALF**2) / V
    ky = k_drain * (0.25 * s + 0.75 * s**3)
    wk = k_drain * (0.25 + 2.25 * s**2) * ws / (2 * np.pi)
    dens, _ = injected(Ec + shift, ky, U, "drain")
    to_drain = np.einsum("ijk,jk->ij", dens, wk)
    events = K * from_source * to_drain / CELL
    return E, wE, elastic, events, shift


def elastic_current(sp, mu_s=0.0, mu_d=-BIAS, temp=TEMP):
    E, wE, elastic = sp[:3]
    kt = KB * temp
    window = expit((mu_s - E) / kt) - expit((mu_d - E) / kt)
    return TO_PA_UM * np.sum(wE * elastic * window)


def phonon_weight(E, shift, mu_s, mu_d, temp):
    n, kt = bose(temp), KB * temp
    forward, backward = (n, n + 1) if shift > 0 else (n + 1, n)
    fs, hs = expit((mu_s - E) / kt), expit((E - mu_s) / kt)
    fd = expit((mu_d - E - shift) / kt)
    hd = expit((E + shift - mu_d) / kt)
    return forward * fs * hd - backward * fd * hs


def phonon_current(sp, mu_s=0.0, mu_d=-BIAS, temp=TEMP):
    E, wE, _, events, shift = sp
    weight = phonon_weight(E, shift, mu_s, mu_d, temp)
    return TO_PA_UM * np.sum(wE * events.sum(axis=0) * weight)


# Normalization: the uniform sheet must have the known Dirac density of states
flat = np.zeros(40)
energy = HALF + 0.05
s, ws = np.polynomial.legendre.leggauss(80)
k_top = np.sqrt(energy**2 - HALF**2) / V
ky_flat = k_top * np.sin(np.pi * s / 2)
wk_flat = k_top * np.pi / 2 * np.cos(np.pi * s / 2) * ws / (2 * np.pi)
total = sum(injected(energy, ky_flat, flat, side)[0]
            for side in ("source", "drain"))
lattice_dos = (total[20:22] * wk_flat).sum() / CELL / (2 * np.pi)
dirac_dos = energy / (2 * np.pi * V**2)
assert abs(lattice_dos / dirac_dos - 1) < 0.01

# Golden rule against a scattering problem with two separate phonon modes,
# truncated to states with no phonon or one phonon absorbed
x, U = device(6.0)
n = len(U)
E0, g = -0.007, 0.01
sites = [int(np.argmin(abs(x - 1.5))), int(np.argmin(abs(x - 3.5)))]
H = np.diag(U + HALF * (-1.0)**np.arange(n))
H += (V / CELL) * (np.eye(n, k=1) + np.eye(n, k=-1))
full = np.zeros((3 * n, 3 * n), complex)
for block, e in enumerate((E0, E0 + W, E0 + W)):
    left, right = both_leads(e, 0.0, U)
    part = e * np.eye(n) - H.astype(complex)
    part[0, 0] -= left
    part[-1, -1] -= right
    full[block * n:(block + 1) * n, block * n:(block + 1) * n] = part
for block, site in enumerate(sites, start=1):
    full[site, block * n + site] = -g
    full[block * n + site, site] = -g
unit = np.zeros(3 * n, complex)
unit[0] = 1
wave = np.linalg.solve(full, unit)
rate_s = -2 * both_leads(E0, 0.0, U)[0].imag
rate_d = -2 * both_leads(E0 + W, 0.0, U)[1].imag
full_probability = rate_s * rate_d * (abs(wave[2*n-1])**2 + abs(wave[-1])**2)
ds = injected(E0, 0.0, U, "source")[0]
dd = injected(E0 + W, 0.0, U, "drain")[0]
golden_probability = g**2 * sum(ds[j] * dd[j] for j in sites)
golden_error = golden_probability / full_probability - 1
assert abs(golden_error) < 0.01

# Channel decay constant from transmission at two lengths
E_test = -0.005
t_short = injected(E_test, 0.0, device(15.0)[1], "source")[1]
t_long = injected(E_test, 0.0, device(25.0)[1], "source")[1]
decay_lattice = np.log(t_short / t_long) / 10
decay_formula = 2 * np.sqrt(HALF**2 - (E_test - DELTA + HALF)**2) / V
assert abs(decay_lattice / decay_formula - 1) < 0.01


# Uniform field: elastic exponent and the exponent reduced by a large quantum
def field_ramp(field):
    w = 2.0 / field
    return sample([0, w], [1.0, -1.0], -2.0, w + 2.0)[1]


def reduced_exponent(field, quantum):
    h = quantum / 2
    area = np.pi * HALF**2 / 2 - h * np.sqrt(HALF**2 - h**2)
    area -= HALF**2 * np.arcsin(h / HALF)
    return 2 * area / (field * V)


F1, F2, BIG = 0.06, 0.09, 0.4
zener = -np.log(injected(0.0, 0.0, field_ramp(F2), "source")[1])
zener_formula = np.pi * HALF**2 / (F2 * V)
assert abs(zener - zener_formula) < 0.25
logs = []
for field in (F1, F2):
    ramp = field_ramp(field)
    ds = injected(-BIG / 2, 0.0, ramp, "source")[0]
    dd = injected(BIG / 2, 0.0, ramp, "drain")[0]
    logs.append(np.log(np.sum(ds * dd)))
path_lattice = logs[1] - logs[0]
# the region around the stationary point has a width varying as field^(-1/2)
path_formula = (reduced_exponent(F1, BIG) - reduced_exponent(F2, BIG)
                - 0.5 * np.log(F2 / F1))
# tolerance covers corrections to the Gaussian integral and ramp-end echoes
assert abs(path_lattice - path_formula) < 0.4

# Thermal occupation by explicit sum; no net phonon current at equilibrium
N = np.arange(2000)
boltzmann = np.exp(-N * W / (KB * TEMP))
assert abs((N * boltzmann).sum() / boltzmann.sum() - bose(TEMP)) < 1e-10

# Main competition as a function of channel length
lengths = np.array([2.0, 4.0, 6.0, 8.0, 10.0, 15.0, 20.0])
J_el, J_ph = [], []
for length in lengths:
    x, U = device(length)
    sp = spectra(U)
    J_el.append(elastic_current(sp))
    J_ph.append(phonon_current(sp))
    if length == LENGTH:
        main, main_x, main_U = sp, x, U
J_el, J_ph = np.array(J_el), np.array(J_ph)
ratio = J_ph / J_el
main_el, main_ph = elastic_current(main), phonon_current(main)
assert abs(phonon_current(main, 0.0, 0.0)) < 1e-10 * main_ph
assert ratio[0] < 1 and main_ph > 10 * main_el
assert np.all(np.diff(np.log(ratio)) > 0)
assert abs(np.log(J_ph[6] / J_ph[4])) < 0.2 * abs(np.log(J_el[6] / J_el[4]))
crossover = np.interp(0, np.log(ratio), lengths)
fine = spectra(main_U, nE=30, nk=120)
assert abs(phonon_current(fine) / main_ph - 1) < 0.03
assert abs(elastic_current(fine) / main_el - 1) < 0.03

# Price of an event: compare with an elastic channel lowered by one quantum
J_open = elastic_current(spectra(device(LENGTH, DELTA - W)[1]))
price = main_ph / J_open
assert price < 0.1
kappa = np.sqrt(HALF**2 - (HALF - DELTA)**2) / V
crossover_estimate = np.log(1 / price) / (2 * kappa)
# prefactors and energy windows are absent from this estimate
assert 1 / 3 < crossover / crossover_estimate < 3

# Where absorption happens
weight = main[1] * phonon_weight(main[0], W, 0.0, -BIAS, TEMP)
where = main[3] @ weight
where = where / where.sum()
share_source = where[main_x < 0].sum()
share_junction = where[(main_x >= 0) & (main_x < JUNCTION)].sum()
share_rest = where[main_x >= JUNCTION].sum()

# Negative control: n-type source with thermal carriers at every energy.
# The ratio grows with SOURCE_PAD, as absorption in the flat source is counted
control_U = device(LENGTH, source_U=-0.2 - HALF)[1]
below = spectra(control_U, breaks=(-0.2, -0.05, DELTA))
above = spectra(control_U, breaks=(DELTA, DELTA + 0.05, DELTA + 0.3))
mu_control = (-0.3, -0.3 - BIAS)
control_ratio = phonon_current(below, *mu_control) / (
    elastic_current(below, *mu_control) + elastic_current(above, *mu_control))
assert control_ratio < 1

# Effects left out or varied
J_emit = phonon_current(spectra(main_U, shift=-W))
kt = KB * TEMP
J_thermionic = (TO_PA_UM / np.pi * np.sqrt(2 * MASS / HBAR2_M)
                * kt**1.5 * gamma(1.5) * np.exp(-GAP / kt))
high = spectra(device(LENGTH, 0.045)[1])
high_el, high_ph = elastic_current(high), phonon_current(high)
assert high_ph > high_el
BORN_CHARGE, SCREENING, SURROUNDING, Q = 3.0, 6.0, 4.0, 1.0
reduced_mass = 95.95 * 255.2 / (95.95 + 255.2) * sc.atomic_mass / sc.m_e
zero_point = np.sqrt(HBAR2_M / (2 * reduced_mass * W))
polar = (sc.e / (2 * sc.epsilon_0) * 1e9 * BORN_CHARGE / CELL_AREA
         * zero_point / (SURROUNDING + SCREENING * Q))
polar_ratio = CELL_AREA * polar**2 / K
field_main = (GAP - DELTA) / JUNCTION
absorption_width = K * bose(TEMP) * MASS / HBAR2_M
absorption_time = sc.hbar / sc.e / absorption_width * 1e12

print(f"Gap {GAP} eV; mass {MASS} m_e; phonon {W*1e3:.0f} meV")
print(f"Deformation potential {DEFORMATION:.0f} eV/nm")
print(f"Cell mass {CELL_MASS:.0f} u; cell area {CELL_AREA} nm^2")
print(f"Channel edge {DELTA*1e3:.0f} meV; bias {BIAS} V; T {TEMP:.0f} K")
print(f"Junction {JUNCTION} nm; channel {LENGTH} nm")
print(f"Drain ramp {DRAIN_RAMP} nm; lattice cell {CELL} nm")
print(f"hbar*velocity {V:.4f} eV nm; coupling K {K:.3e} eV^2 nm^2")
print(f"Phonon occupation {bose(TEMP):.4f}")
print(f"Band-edge absorption time {absorption_time:.2f} ps")
print(f"Density of states, lattice/formula {lattice_dos/dirac_dos:.5f}")
print(f"Golden-rule relative error {golden_error:.2e}")
print(f"Decay 2kappa at -5 meV: lattice {decay_lattice:.4f} /nm")
print(f"Decay 2kappa at -5 meV: formula {decay_formula:.4f} /nm")
print(f"Field exponent: lattice {zener:.3f}, formula {zener_formula:.3f}")
print(f"Test fields {F1}, {F2} V/nm; test quantum {BIG} eV")
print(f"Phonon path log ratio: lattice {path_lattice:.3f}")
print(f"Phonon path log ratio: formula {path_formula:.3f}")
print("L (nm), elastic (pA/um), phonon (pA/um), phonon/elastic")
for row in zip(lengths, J_el, J_ph, ratio):
    print("{:.0f}  {:.3e}  {:.3e}  {:.3e}".format(*row))
print(f"Crossover length {crossover:.2f} nm")
print(f"Channel 2kappa at source edge {2*kappa:.4f} /nm")
print(f"Channel factor exp(-2 kappa L) {np.exp(-2*kappa*LENGTH):.3e}")
print(f"Elastic current, edge lowered by W {J_open:.3e} pA/um")
print(f"Price of one phonon event {price:.3e}")
print(f"Estimated crossover {crossover_estimate:.2f} nm")
print(f"Event share in flat source {share_source:.3f}")
print(f"Event share in junction {share_junction:.3f}")
print(f"Event share in channel and drain {share_rest:.3f}")
print(f"n-type source control, phonon/elastic {control_ratio:.3e}")
print(f"Emission branch {J_emit:.3e} pA/um")
print(f"Thermionic current {J_thermionic:.3e} pA/um")
for temp in (77.0, 400.0):
    print(f"At {temp:.0f} K: elastic {elastic_current(main, temp=temp):.3e},"
          f" phonon {phonon_current(main, temp=temp):.3e} pA/um")
print(f"Edge at 45 meV: elastic {high_el:.3e}, phonon {high_ph:.3e} pA/um")
print(f"Polar inputs: charge {BORN_CHARGE} e, screening {SCREENING} nm")
print(f"Polar inputs: permittivity {SURROUNDING}, q {Q} /nm")
print(f"Polar/deformation coupling strength {polar_ratio:.2f}")
print(f"Price with polar coupling added {price*(1+polar_ratio):.3e}")
print(f"Junction field {field_main*10:.2f} MV/cm")
print(f"Drain-side band separation {GAP-BIAS-DELTA:.3f} eV")
print("verified")
```

Printed output:

```
Gap 1.1 eV; mass 0.5 m_e; phonon 30 meV
Deformation potential 20 eV/nm
Cell mass 351 u; cell area 0.107 nm^2
Channel edge 15 meV; bias 0.4 V; T 300 K
Junction 3.0 nm; channel 15.0 nm
Drain ramp 3.0 nm; lattice cell 0.1 nm
hbar*velocity 0.2895 eV nm; coupling K 8.495e-05 eV^2 nm^2
Phonon occupation 0.4563
Band-edge absorption time 2.59 ps
Density of states, lattice/formula 1.00086
Golden-rule relative error -5.86e-06
Decay 2kappa at -5 meV: lattice 1.0152 /nm
Decay 2kappa at -5 meV: formula 1.0153 /nm
Field exponent: lattice 36.414, formula 36.472
Test fields 0.06, 0.09 V/nm; test quantum 0.4 eV
Phonon path log ratio: lattice 9.816
Phonon path log ratio: formula 9.780
L (nm), elastic (pA/um), phonon (pA/um), phonon/elastic
2  1.982e+03  9.177e+01  4.631e-02
4  8.306e+01  7.781e+00  9.368e-02
6  5.291e+00  2.591e+00  4.897e-01
8  4.428e-01  3.475e+00  7.848e+00
10  4.387e-02  3.636e+00  8.288e+01
15  2.036e-04  3.284e+00  1.613e+04
20  1.283e-06  3.209e+00  2.501e+06
Crossover length 6.51 nm
Channel 2kappa at source edge 0.8813 /nm
Channel factor exp(-2 kappa L) 1.815e-06
Elastic current, edge lowered by W 2.088e+03 pA/um
Price of one phonon event 1.573e-03
Estimated crossover 7.32 nm
Event share in flat source 0.454
Event share in junction 0.099
Event share in channel and drain 0.446
n-type source control, phonon/elastic 2.137e-02
Emission branch 4.432e-06 pA/um
Thermionic current 1.092e-10 pA/um
At 77 K: elastic 2.479e-04, phonon 1.024e-01 pA/um
At 400 K: elastic 1.991e-04, phonon 5.029e+00 pA/um
Edge at 45 meV: elastic 4.566e-08, phonon 2.322e-07 pA/um
Polar inputs: charge 3.0 e, screening 6.0 nm
Polar inputs: permittivity 4.0, q 1.0 /nm
Polar/deformation coupling strength 8.10
Price with polar coupling added 1.431e-02
Junction field 3.62 MV/cm
Drain-side band separation 0.685 eV
verified
```
